**Electron mass against gap in a zincblende plane-wave model: $1/m^*=1+E_p/E_g+C$ with $E_p$ near $(3\pi^2/2)/d^2$**

In Hartree units, $S$ is the conduction singlet and $v$ the valence triplet at $\mathbf k=0$, $E_g$ their gap, $E_p=2\sum_v|\langle v|p_x|S\rangle|^2$, $C$ the remote-band sum, $d=\sqrt3a/4$ the bond length, $g=2\pi/a$, $T$ the kinetic energy of $S$, and $V_{11}$ the symmetric form factor at $|\mathbf n|^2=11$ that tunes the gap. The program asserts that this mass matches the finite-difference curvature along [100] and [111], that $E_p<4T/3$, that $E_p\to2g^2$ for a weak diamond potential, and that the two $2\times2$ shell formulas match the 15-wave diagonalization. It asserts that perturbative derivatives of $E_g$ and $E_p$ with singlet-triplet terms omitted match finite differences, that a symmetry-breaking term mixes $S$ with the triplet with the first-order weight, that the gap is direct on the sampled points of four lines, and that a larger basis changes little. It also asserts limits on the spread of $E_p$, $m^*/E_g$ and $E_pd^2$, a fall of $E_p$ when the ionic form factors are doubled, and the Kane formula with spin-orbit splitting $D$ against an $8\times8$ diagonalization. The output shows $E_p$ changing by a factor 1.04 (16.1 to 16.7 eV) and $m^*/E_g$ by 1.10 while $E_g$ changes tenfold at $a=11$ bohr. At fixed gap $E_pd^2$ runs from 14.4 to 12.6 for $a=10$ to 12 bohr, doubling the ionicity at fixed $V_{11}$ (the gap rises to 0.091 hartree) lowers it from 13.6 to 10.9, and in the eight-band model with $D=0.03$ hartree and a gap of 0.01 hartree from the upper valence level to $S$, the mass is 33 percent above that for $D=0$ at the same final gap.

## Program and output

```python
# Result under test (Hartree atomic units, free mass = 1), zincblende model crystal:
#   1/m* = 1 + Ep/Eg + C, Ep = 2*sum_v |<v|p_x|S>|^2 (S conduction singlet, v valence
#   triplet at k=0, Eg their gap, C remote-band sum). Ep is near 2 g^2 = (3 pi^2/2)/d^2
#   (g = 2 pi/a, bond d = sqrt(3) a/4), obeys Ep <= 4T/3 (T kinetic energy of S) and hardly
#   moves when the form factor V11 changes Eg tenfold, since symmetry forbids S-v mixing.
#   With spin-orbit splitting D, C left out and Eg measured from the upper valence level:
#   1/m* = 1 + (Ep/3)(2/Eg + 1/(Eg+D)).
# Potential: V(G) = VS(|n|^2) cos(G.tau) + i VA(|n|^2) sin(G.tau), G = g n, tau = a(1,1,1)/8.
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
A0, V3, V8, VA3, VA4 = 11.0, -0.12, 0.005, 0.04, 0.025


class Basis:
    def __init__(self, n2max):
        m = int(np.sqrt(n2max))
        self.n = np.array([t for t in itertools.product(range(-m, m + 1), repeat=3)
                           if t[0] % 2 == t[1] % 2 == t[2] % 2 and np.dot(t, t) <= n2max])
        self.dn = self.n[:, None, :] - self.n[None, :, :]
        d2 = (self.dn ** 2).sum(2)
        ph = np.pi / 4 * self.dn.sum(2)
        self.sym = {s: (d2 == s) * np.cos(ph) for s in (3, 8, 11)}
        self.asym = {s: 1j * (d2 == s) * np.sin(ph) for s in (3, 4)}

    def ham(self, a, v11, k=(0, 0, 0), strength=1.0, ion=1.0):
        q = 2 * np.pi / a * self.n + np.asarray(k, float)
        V = V3 * self.sym[3] + V8 * self.sym[8] + v11 * self.sym[11] \
            + ion * (VA3 * self.asym[3] + VA4 * self.asym[4])
        return np.diag(0.5 * (q ** 2).sum(1)) + strength * V


def low(H):
    return eigh(H, eigvals_only=True, subset_by_index=[0, 4])


def analyse(B, a, v11, ion=1.0):
    E, U = eigh(B.ham(a, v11, ion=ion))
    assert E[3] - E[1] < 1e-9 and E[4] - E[3] > 1e-6 and E[5] - E[4] > 1e-6
    G = 2 * np.pi / a * B.n
    S = U[:, 4]
    w = np.abs(U.conj().T @ (G[:, 0] * S)) ** 2
    remote = np.array([0] + list(range(5, len(E))))
    return dict(E=E, U=U, px=G[:, 0], Eg=E[4] - E[3], Ep=2 * w[1:4].sum(),
                C=2 * np.sum(w[remote] / (E[4] - E[remote])),
                T=0.5 * np.sum((G ** 2).sum(1) * abs(S) ** 2),
                px2=np.sum(G[:, 0] ** 2 * abs(S) ** 2))


def tune(B, a, targets):
    def gap(v):
        E = low(B.ham(a, v))
        return E[4] - E[3] if E[3] - E[1] < 1e-9 else E[1] - E[4]
    grid = np.linspace(-0.02, 0.08, 11)
    vals = [gap(v) for v in grid]
    out = []
    for t in targets:
        i = next(j for j in range(10) if vals[j] < t <= vals[j + 1])
        out.append(brentq(lambda v: gap(v) - t, grid[i], grid[i + 1], xtol=1e-12))
    return out


B = Basis(36)
g = 2 * np.pi / A0
d = np.sqrt(3) * A0 / 4
print(f"a = {A0:.1f} bohr, d = {d:.4f} bohr = {d*ANG:.3f} angstrom, g = {g:.5f} 1/bohr, waves = {len(B.n)}")
print(f"VS3 = {V3}, VS8 = {V8}, VA3 = {VA3}, VA4 = {VA4} hartree")
print(f"kinetic energy (111) = {1.5*g*g:.4f}, (200) = {2*g*g:.4f} hartree")
print(f"shell estimate 2g^2 = {2*g*g:.4f} hartree = {2*g*g*EV:.2f} eV, eta0 = {1.5*np.pi**2:.3f}")
for dd in (4.5, 5.3):
    e = 1.5 * np.pi ** 2 / dd ** 2
    print(f"shell estimate at d = {dd} bohr: {e:.4f} hartree = {e*EV:.1f} eV")

# weak diamond potential: odd singlet and even triplet of the (111) shell, full diagonalization
E, U = eigh(B.ham(A0, 0.03, strength=0.01, ion=0.0))
index = {tuple(t): i for i, t in enumerate(B.n)}
neg = np.array([index[tuple(-t)] for t in B.n])
par = {i: np.vdot(U[:, i], U[neg, i]).real for i in range(1, 9)}
deg = {i: int(np.sum(abs(E - E[i]) < 1e-9)) for i in range(1, 9)}
sing = [i for i in par if deg[i] == 1 and par[i] < -0.999]
trip = [i for i in par if deg[i] == 3 and par[i] > 0.999]
assert len(sing) == 1 and len(trip) == 3
Ep_weak = 2 * sum(abs(np.vdot(U[:, v], g * B.n[:, 0] * U[:, sing[0]])) ** 2 for v in trip)
assert abs(Ep_weak / (1.5 * np.pi ** 2 / d ** 2) - 1) < 2e-3   # shell mixing of order strength^2
print(f"weak diamond potential (1 percent): Ep = {Ep_weak:.4f} hartree")

# 15 waves, diamond: two 2x2 blocks against the 15x15 matrix
B15 = Basis(4)
for v11 in (0.03, 0.04):
    cs, cx = np.sqrt(6) * (V3 + v11), np.sqrt(2) * (V3 - v11)
    es, us = np.linalg.eigh([[1.5*g*g + 3*V8, cs], [cs, 2*g*g + 4*V8]])
    ex, ux = np.linalg.eigh([[1.5*g*g - V8, cx], [cx, 2*g*g]])
    P = g * abs(us[0, 0]*ux[0, 0] + 2/np.sqrt(3)*us[1, 0]*ux[1, 0])
    r = analyse(B15, A0, v11, ion=0.0)
    assert abs(r['E'][4] - es[0]) < 1e-12 and abs(r['E'][3] - ex[0]) < 1e-12
    assert abs(r['Ep'] - 2*P*P) < 1e-10
    print(f"15 waves V11={v11}: couplings {cs:.4f} {cx:.4f}, ES={es[0]:.4f}, EX={ex[0]:.4f} hartree")
    print(f"   a1,a2={abs(us[0,0]):.4f},{abs(us[1,0]):.4f} b1,b2={abs(ux[0,0]):.4f},{abs(ux[1,0]):.4f}"
          f" P/g={P/g:.4f} Eg={es[0]-ex[0]:.4f} Ep={2*P*P:.4f} hartree")

# family with a tenfold gap range
targets = [0.005, 0.01, 0.02, 0.05]
v11s = tune(B, A0, targets)
fam = [analyse(B, A0, v) for v in v11s]
ends = dict(X=(1, 0, 0), L=(.5, .5, .5), K=(.75, .75, 0), W=(1, .5, 0))
for v, r in zip(v11s, fam):
    r['m'] = 1 / (1 + r['Ep'] / r['Eg'] + r['C'])
    h = 2e-3 * r['Eg']
    for u in (np.array([1., 0, 0]), np.ones(3) / np.sqrt(3)):
        curv = 2 * (low(B.ham(A0, v, h * u))[4] - r['E'][4]) / h ** 2
        assert abs(curv * r['m'] - 1) < 1e-4
    assert abs(r['px2'] - 2 * r['T'] / 3) < 1e-9 and r['Ep'] < 4 * r['T'] / 3
    assert 0.7 < r['Ep'] / (2 * g * g) < 1.3 and abs(r['C']) < 4
    r['edge'] = {}
    for name, kk in ends.items():
        for t in np.linspace(1 / 6, 1, 6):
            Ek = low(B.ham(A0, v, t * g * np.array(kk)))
            assert Ek[4] > r['E'][4] and Ek[3] < r['E'][3]   # direct gap on these lines
        r['edge'][name] = Ek[4] - r['E'][3]
    print(f"Eg={r['Eg']:.4f} Ha ({r['Eg']*EV:.3f} eV): V11={v:.5f} Ha, Ep={r['Ep']:.4f} Ha ({r['Ep']*EV:.2f} eV), C={r['C']:.3f}")
    print(f"   m*={r['m']:.5f}, Eg/Ep={r['Eg']/r['Ep']:.5f}, m*/Eg={r['m']/r['Eg']:.4f} 1/Ha,"
          f" 4T/3={4*r['T']/3:.4f} Ha, Ep d^2={r['Ep']*d*d:.3f}")
spread = lambda x: max(x) / min(x)
sE, sM = spread([r['Ep'] for r in fam]), spread([r['m'] / r['Eg'] for r in fam])
assert sE < 1.15 and sM < 1.3
print(f"max/min: Eg {spread([r['Eg'] for r in fam]):.2f}, Ep {sE:.4f}, m*/Eg {sM:.4f}")
print(f"widest gap: conduction edge at X {fam[3]['edge']['X']:.4f}, L {fam[3]['edge']['L']:.4f} hartree")

Bbig = Basis(56)
rb = analyse(Bbig, A0, v11s[2])
assert abs(rb['Eg'] - fam[2]['Eg']) < 5e-4 and abs(rb['Ep'] / fam[2]['Ep'] - 1) < 5e-3
print(f"{len(Bbig.n)} waves, same V11 as Eg=0.02: Eg={rb['Eg']:.5f}, Ep={rb['Ep']:.4f} hartree")

# response to V11: perturbation sums with singlet-triplet terms left out, against finite differences
r, v = fam[2], v11s[2]
E, U = r['E'], r['U']
W = U.conj().T @ B.sym[11] @ U
Pm = U.conj().T @ (r['px'][:, None] * U)
rem = np.array([0] + list(range(5, len(E))))
assert np.abs(W[1:4, 4]).max() < 1e-9
dEg = (W[4, 4] - W[3, 3]).real
dS = W[rem, 4] / (E[4] - E[rem])
dEp = 0.0
for t in (1, 2, 3):
    dv = W[rem, t] / (E[t] - E[rem])
    dEp += 4 * (np.conj(Pm[t, 4]) * (Pm[t, rem] @ dS + dv.conj() @ Pm[rem, 4])).real
hi, lo = analyse(B, A0, v + 1e-5), analyse(B, A0, v - 1e-5)
assert abs((hi['Eg'] - lo['Eg']) / 2e-5 - dEg) < 1e-5
assert abs((hi['Ep'] - lo['Ep']) / 2e-5 - dEp) < 1e-5
assert abs(dEg / r['Eg']) > 10 * abs(dEp / r['Ep'])
nearS = np.abs(E[rem] - E[4])[np.abs(W[rem, 4]) > 1e-7].min()
nearX = np.abs(E[rem] - E[3])[np.abs(W[rem, 3]) > 1e-7].min()
assert min(nearS, nearX) > 4 * r['Eg']
print(f"at Eg=0.02: <S|W|S>={W[4,4].real:.4f}, <X|W|X>={W[3,3].real:.4f}, dEg/dV11={dEg:.4f}, dEp/dV11={dEp:.4f}")
print(f"   dlnEg/dV11={dEg/r['Eg']:.2f}, dlnEp/dV11={dEp/r['Ep']:.3f} 1/hartree")
print(f"   nearest level coupled to S: {nearS:.4f}, to X: {nearX:.4f} hartree away")

# symmetry-breaking term 2 eps sin(G111.r) does mix S with the triplet
eps = 1e-6
plus = (B.dn == 1).all(2)
Wb = eps * (-1j * plus + 1j * plus.T)
weights = []
for r, v in ((fam[0], v11s[0]), (fam[3], v11s[3])):
    Unew = eigh(B.ham(A0, v) + Wb, subset_by_index=[4, 4])[1][:, 0]
    exact = np.sum(abs(r['U'][:, 1:4].conj().T @ Unew) ** 2)
    pert = np.sum(abs(r['U'][:, 1:4].conj().T @ (Wb @ r['U'][:, 4])) ** 2) / r['Eg'] ** 2
    assert abs(exact / pert - 1) < 1e-2
    weights.append(exact)
assert weights[0] > 30 * weights[1]
print(f"broken symmetry, eps={eps:.0e} Ha: triplet weight in S {weights[0]:.3e} (Eg=0.005), {weights[1]:.3e} (Eg=0.05)")

# size at unscaled form factors, and ionicity
eta = []
for a in (10.0, 11.0, 12.0):
    va = v11s[2] if a == A0 else tune(B, a, [0.02])[0]
    ra = analyse(B, a, va)
    da = np.sqrt(3) * a / 4
    eta.append(ra['Ep'] * da * da)
    print(f"a={a:.0f} bohr, Eg=0.02: d={da:.3f} bohr, V11={va:.5f}, Ep={ra['Ep']:.4f} Ha ({ra['Ep']*EV:.2f} eV), Ep d^2={eta[-1]:.3f}")
assert spread(eta) < 1.25
print(f"max/min: 1/d^2 {(12/10)**2:.3f}, Ep d^2 {spread(eta):.3f}")
ri = analyse(B, A0, v11s[2], ion=2.0)
assert ri['Ep'] < fam[2]['Ep'] and ri['Eg'] > fam[2]['Eg']
print(f"VA doubled from Eg=0.02 crystal: Eg={ri['Eg']:.4f}, Ep={ri['Ep']:.4f} Ha, Ep d^2={ri['Ep']*d*d:.3f}")

# eight-band model with spin-orbit coupling built from L.sigma
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
LS = np.zeros((8, 8), complex)
for c in range(3):
    L = np.zeros((4, 4), complex)
    i, j = (c + 1) % 3, (c + 2) % 3
    L[i + 1, j + 1], L[j + 1, i + 1] = -1j, 1j
    LS += np.kron(L, sig[c])
Ep = 0.9
print(f"eight-band model, Ep = {Ep} hartree = {Ep*EV:.2f} eV")
for Eg, D in ((0.01, 0.03), (0.05, 0.01), (0.1, 0.001)):
    h = 1e-3 * Eg
    k = h * np.array([1., 2., 3.]) / np.sqrt(14)
    H4 = np.diag([Eg, -D / 3, -D / 3, -D / 3]).astype(complex) + 0.5 * h * h * np.eye(4)
    H4[0, 1:] = 1j * np.sqrt(Ep / 2) * k
    H4[1:, 0] = H4[0, 1:].conj()
    top = np.linalg.eigvalsh(np.kron(H4, np.eye(2)) + D / 3 * LS)[-2:]
    m = 1 / (1 + Ep / 3 * (2 / Eg + 1 / (Eg + D)))
    assert np.all(abs(2 * (top - Eg) / h ** 2 * m - 1) < 1e-4)
    print(f"   Eg={Eg}, D={D} Ha: f={(2+Eg/(Eg+D))/3:.4f}, m*={m:.5f}, m*/Eg={m/Eg:.4f} 1/Ha, D=0 mass={Eg/(Eg+Ep):.5f}")

print("all tests passed")
```

Output:

```
a = 11.0 bohr, d = 4.7631 bohr = 2.521 angstrom, g = 0.57120 1/bohr, waves = 259
VS3 = -0.12, VS8 = 0.005, VA3 = 0.04, VA4 = 0.025 hartree
kinetic energy (111) = 0.4894, (200) = 0.6525 hartree
shell estimate 2g^2 = 0.6525 hartree = 17.76 eV, eta0 = 14.804
shell estimate at d = 4.5 bohr: 0.7311 hartree = 19.9 eV
shell estimate at d = 5.3 bohr: 0.5270 hartree = 14.3 eV
weak diamond potential (1 percent): Ep = 0.6526 hartree
15 waves V11=0.03: couplings -0.2205 -0.2121, ES=0.3525, EX=0.3403 hartree
   a1,a2=0.8235,0.5673 b1,b2=0.8272,0.5620 P/g=1.0493 Eg=0.0122 Ep=0.7185 hartree
15 waves V11=0.04: couplings -0.1960 -0.2263, ES=0.3752, EX=0.3271 hartree
   a1,a2=0.8349,0.5503 b1,b2=0.8211,0.5708 P/g=1.0483 Eg=0.0482 Ep=0.7171 hartree
Eg=0.0050 Ha (0.136 eV): V11=0.01206 Ha, Ep=0.5918 Ha (16.10 eV), C=-0.188
   m*=0.00839, Eg/Ep=0.00845, m*/Eg=1.6782 1/Ha, 4T/3=0.6499 Ha, Ep d^2=13.427
Eg=0.0100 Ha (0.272 eV): V11=0.01351 Ha, Ep=0.5949 Ha (16.19 eV), C=-0.179
   m*=0.01658, Eg/Ep=0.01681, m*/Eg=1.6582 1/Ha, 4T/3=0.6510 Ha, Ep d^2=13.496
Eg=0.0200 Ha (0.544 eV): V11=0.01638 Ha, Ep=0.6005 Ha (16.34 eV), C=-0.162
   m*=0.03240, Eg/Ep=0.03330, m*/Eg=1.6200 1/Ha, 4T/3=0.6530 Ha, Ep d^2=13.624
Eg=0.0500 Ha (1.361 eV): V11=0.02488 Ha, Ep=0.6140 Ha (16.71 eV), C=-0.117
   m*=0.07597, Eg/Ep=0.08143, m*/Eg=1.5193 1/Ha, 4T/3=0.6585 Ha, Ep d^2=13.931
max/min: Eg 10.00, Ep 1.0375, m*/Eg 1.1046
widest gap: conduction edge at X 0.0851, L 0.0686 hartree
459 waves, same V11 as Eg=0.02: Eg=0.02000, Ep=0.6005 hartree
at Eg=0.02: <S|W|S>=2.0922, <X|W|X>=-1.3993, dEg/dV11=3.4916, dEp/dV11=1.8691
   dlnEg/dV11=174.58, dlnEp/dV11=3.112 1/hartree
   nearest level coupled to S: 0.2682, to X: 0.1611 hartree away
broken symmetry, eps=1e-06 Ha: triplet weight in S 3.485e-09 (Eg=0.005), 4.531e-11 (Eg=0.05)
a=10 bohr, Eg=0.02: d=4.330 bohr, V11=0.02064, Ep=0.7662 Ha (20.85 eV), Ep d^2=14.366
a=11 bohr, Eg=0.02: d=4.763 bohr, V11=0.01638, Ep=0.6005 Ha (16.34 eV), Ep d^2=13.624
a=12 bohr, Eg=0.02: d=5.196 bohr, V11=0.01176, Ep=0.4657 Ha (12.67 eV), Ep d^2=12.574
max/min: 1/d^2 1.440, Ep d^2 1.143
VA doubled from Eg=0.02 crystal: Eg=0.0914, Ep=0.4822 Ha, Ep d^2=10.941
eight-band model, Ep = 0.9 hartree = 24.49 eV
   Eg=0.01, D=0.03 Ha: f=0.7500, m*=0.01460, m*/Eg=1.4599 1/Ha, D=0 mass=0.01099
   Eg=0.05, D=0.01 Ha: f=0.9444, m*=0.05556, m*/Eg=1.1111 1/Ha, D=0 mass=0.05263
   Eg=0.1, D=0.001 Ha: f=0.9967, m*=0.10030, m*/Eg=1.0030 1/Ha, D=0 mass=0.10000
all tests passed
```
